\section*{Fixed or free cell when relaxing silica built from silicon}

\section{The decision}

A silica model for an electronic-structure calculation can be made from a fourfold silicon network by putting an oxygen on every bond and enlarging the cell. Before the geometry optimiser is started, the user must choose whether it moves the atoms alone or the atoms and the cell, and whether it starts from the symmetric positions that the construction supplies. When the start is a perfectly symmetric crystal, the essential step is to break the symmetry before any relaxation, most safely by displacing all atoms slightly; for a disordered network this is a precaution. Relaxing the atoms at fixed cell and only then releasing the cell is a cautious order, not a proven necessity. The bond list should be compared with the coordinates after each step, because an optimiser that sees only energies and forces does not protect it.

\section{What counting guarantees}

Let the periodic network have $N$ silicon atoms, each bonded to four distinct neighbours, with at most one bond per pair. The atoms have $4N$ bond ends and each bond has two, so there are $4N/2=2N$ bonds. One oxygen per bond gives $N$ Si and $2N$ O, with Si fourfold and O twofold. A closed path of $n$ silicon atoms crosses $n$ bonds and so acquires $n$ oxygens: an $n$-ring becomes a ring of $2n$ atoms.

These statements concern the list of bonds. The composition cannot change while atoms are conserved, but a silicon may gain a fifth oxygen or two oxygens may approach to a bonding distance. The list must therefore be recovered from distances. Here an Si--O pair closer than $2.1$~\AA\ is a contact, with periodic images included. A structure passes if its contacts equal the list, every O--O distance exceeds $1.6$~\AA\ and every Si--Si distance exceeds $2.5$~\AA.

\section{The starting cell}

Let $b$ be the preferred Si--O length and $\theta_0$ the preferred Si--O--Si angle. The two silicon atoms of a bridge and its oxygen form an isosceles triangle. Halving it gives the wanted Si--Si distance
\begin{equation}
D=2b\sin(\theta_0/2).
\end{equation}
The source bonds have various lengths $d_i$, and one factor $s$ must serve them all. Least squares minimises $F(s)=\sum_i(sd_i-D)^2$:
\begin{equation}
\frac{dF}{ds}=2\sum_i d_i(sd_i-D)=0
\quad\Rightarrow\quad
s=D\,\frac{\sum_i d_i}{\sum_i d_i^2}.
\end{equation}
With mean $\bar d$ and rms spread $\sigma$, $\sum_i d_i^2/\sum_i d_i=\bar d(1+\sigma^2/\bar d^2)$. The spread thus makes $s$ slightly smaller than $D/\bar d$.

The oxygens still sit at bond midpoints, so all bridges are straight. Each Si--O bond has length $l=D/2=b\sin(\theta_0/2)<b$ when its Si--Si distance equals $D$. The cell has the volume suited to bent bridges, while the bonds are compressed.

\section{Why the atoms need a displacement}

Consider decorated diamond, in which all bridges are equivalent, with the spring energy
\begin{equation}
\begin{aligned}
E={}&\tfrac12k\sum(r-b)^2+\tfrac12k_t\sum\left(\cos\phi+\tfrac13\right)^2\\
&+\tfrac12k_\theta\sum(\cos\theta-c_0)^2 .
\end{aligned}
\end{equation}
The sums run over Si--O bonds, O--Si--O angles $\phi$ and Si--O--Si angles $\theta$, and $c_0=\cos\theta_0$. All atoms feel zero force. The compressed bonds push equally from opposite sides on each oxygen and from four tetrahedral directions on each silicon; the $\phi$ terms are at their minimum; and $\cos\theta$ is stationary at $180^\circ$. A gradient optimiser started here at fixed cell has nothing to follow.

To see whether the point is stable, rotate neighbouring tetrahedra in opposite senses about their silicon atoms. If $\mathbf n$ points from silicon A to the oxygen, a small rotation $\boldsymbol\omega$ of A's tetrahedron moves that oxygen by $\boldsymbol\omega\times l\mathbf n$. Seen from B, the rotation is $-\boldsymbol\omega$ and the arm $-l\mathbf n$, which gives the same displacement. The motion is therefore consistent throughout the crystal, whose silicon atoms form two alternating sublattices.

Let an oxygen move by $u$ perpendicular to its bridge. Both its bonds become $\sqrt{l^2+u^2}\simeq l+u^2/(2l)$, and their energy is
\begin{equation}
2\cdot\tfrac12k\left(l-b+\frac{u^2}{2l}\right)^2
=k(l-b)^2+\frac{k(l-b)}{l}u^2+O(u^4).
\end{equation}
The vectors from the oxygen to its silicons have scalar product $u^2-l^2$ and equal squared lengths $u^2+l^2$, so
\begin{equation}
\cos\theta=\frac{u^2-l^2}{u^2+l^2}=-1+\frac{2u^2}{l^2}+O(u^4).
\end{equation}
The bridge energy becomes
\begin{equation}
\begin{aligned}
\tfrac12k_\theta\left(-1-c_0+\frac{2u^2}{l^2}\right)^2
={}&\tfrac12k_\theta(1+c_0)^2\\
&-\frac{2k_\theta(1+c_0)}{l^2}u^2+O(u^4).
\end{aligned}
\end{equation}
The rotation leaves the $\phi$ angles unchanged to first order. Since their energy is quadratic about its minimum, they contribute nothing at order $u^2$. Writing the change as $\frac12K_{\rm coll}u^2$ per oxygen gives
\begin{equation}
K_{\rm coll}=\frac{2k(l-b)}{l}-\frac{4k_\theta(1+c_0)}{l^2}.
\label{coll}
\end{equation}
Both terms are negative when $l<b$ and $\theta_0<180^\circ$: the symmetric structure is a saddle.

Moving one oxygen alone gives a different answer, because it distorts two tetrahedra. At each silicon, the cosine between the moved bond and another bond $\mathbf n_j$ changes by $\mathbf u\cdot\mathbf n_j/l$. For four tetrahedral unit vectors $\sum_j(\mathbf u\cdot\mathbf n_j)^2=\frac43u^2$, and the moved bond itself contributes zero because $\mathbf u$ is perpendicular to it. Each silicon adds $\frac12k_t(4/3)u^2/l^2$. The two together give
\begin{equation}
K_{\rm one}=K_{\rm coll}+\frac{8k_t}{3l^2}.
\end{equation}

Take the round model values $b=1.61$~\AA, $\theta_0=145^\circ$, $k=25$~eV/\AA$^2$, $k_t=4$~eV and $k_\theta=1$~eV. Then $l=1.5355$~\AA\ and
\begin{align}
K_{\rm coll}&=-2.426-0.307=-2.733\ \text{eV/\AA}^2,\\
K_{\rm one}&=-2.73+4.52=1.79\ \text{eV/\AA}^2 .
\end{align}
Probing the curvature with one oxygen at a time would report stability, although the collective motion lowers the energy. As a start for the optimiser, one oxygen displaced in a general direction does overlap the unstable motion and is enough to leave the saddle in this model, whereas one displaced silicon can return to it at a force tolerance of $0.01$~eV/\AA. Displacing every atom avoids relying on such a choice. In a periodic cell of 8 Si and 16 O, minimisation from the symmetric point stays at $2.483$~eV. One set of random displacements of $0.03$~\AA\ rms per coordinate, followed by minimisation at the same cell, leads to $0.051$~eV; other sets can end in other minima. This second calculation includes a short-range repulsion between unbonded atoms, which is out of range in the symmetric structure.

\section{What a free cell does to the symmetric start}

Suppose that the cell of the symmetric crystal is released without displacing the atoms. Uniform expansion leaves all angles unchanged, so the energy falls until $l=b$. The edge grows by the factor $b/l=1.61/1.5355=1.049$ and the volume by about 15\%. The first term of \eqref{coll} then vanishes, leaving
\begin{equation}
K_{\rm coll}(l=b)=-\frac{4k_\theta(1+c_0)}{b^2}=-0.28\ \text{eV/\AA}^2 .
\end{equation}
The structure is still a saddle, but its driving force towards bent bridges is ten times weaker. At fixed cell the compressed bonds can be relieved by bending the bridges; with a free cell they can also be relieved by a larger volume. Without a displacement, the optimiser therefore stops at straight bridges in an expanded cell. With one, the bending motion is unstable at both volumes, so this argument does not show that the cell must be held fixed. Holding it at first keeps the strong driving force and separates the bending from the change of volume. A disordered network generally has nonzero forces at the start and may bend without help. A small displacement is still a cheap precaution.

For the later cell step, the pressure follows from scaling. At fixed fractional coordinates all distances are proportional to the cubic edge $L$. The Coulomb energy $E_C$ is therefore proportional to $1/L$, and a pair term $\varphi(r)$ changes by $r\varphi'(r)\,d\ln L$. Since $V=L^3$ gives $dV=3V\,d\ln L$,
\begin{equation}
P=-\frac{dE}{dV}=-\frac1{3V}\left[-E_C+\sum_{\rm pairs}r\varphi'(r)\right].
\end{equation}
Setting $P=0$ fixes the volume but not the shape: unequal normal stresses and shear stresses can remain.

\section{A 192-atom example}

The source is a 64-atom diamond cell with edge $10.854$~\AA. A bond switch takes a chain A--B--C--D, removes A--B and C--D, and adds A--C and B--D. Every atom keeps four bonds. Strain is measured by the Keating energy, a sum of quadratic penalties on squared bond lengths and on scalar products of neighbouring bonds.

Networks with ten and with five initial switches, followed by 300 and 150 trial switches accepted or refused by energy, were discarded straight after rescaling. Their silicon atoms were all still fourfold. The first had an O--O distance of $1.48$~\AA\ and an Si--Si distance of $2.38$~\AA; the second had an Si--Si distance of $2.48$~\AA. They failed by crowding of like atoms, not by lost bonds. They were not relaxed further, so whether relaxation would have cured them is unknown.

The accepted network has two switches, each the least strained of ten random candidates after excluding any that restored the crystal, and no further trials. The shortest ring through a bond has five silicons for 36 bonds and six for 92. This is a lightly disordered descendant of diamond, not a representative glass. Its bonds have mean $2.354$~\AA\ and spread $0.076$~\AA, and $D=3.071$~\AA, so
\begin{equation}
s=\frac{3.071}{2.354}\,\frac1{1+(0.076/2.354)^2}=1.303 .
\end{equation}
With one more digit kept in $s$, the edge becomes $1.3032\times10.854=14.145$~\AA, and 64 SiO$_2$ units in that volume have density $2.256$~g/cm$^3$.

After small random displacements, the atoms were relaxed at this cell with the springs and the repulsion between unbonded atoms. The bond list was then withdrawn and the BKS pair potential took over. It has charges $+2.4e$ and $-1.2e$ and the short-range form $Ae^{-\beta r}-C/r^6$ for Si--O and O--O pairs. The Coulomb part was summed by Ewald's method. The short-range part was shifted so that energy and force vanish at $5.5$~\AA. All minimisations used a limited-memory quasi-Newton method.

At very short range $-C/r^6$ wins and the BKS energy falls without limit. The barriers guarding this unphysical region lie at $1.194$~\AA\ for Si--O and $1.439$~\AA\ for O--O. The spring-relaxed structure, with least O--O distance $2.51$~\AA, enters well outside them.

\begin{center}
\begin{tabular}{lccc}
Structure & g/cm$^3$ & Si--O--Si & eV/SiO$_2$\\
Rescaled & 2.256 & $180.0^\circ$ & $-55.948$\\
Springs & 2.256 & $147.9^\circ$ & $-56.887$\\
BKS, fixed cell & 2.256 & $154.4^\circ$ & $-56.965$\\
BKS, free edge & 2.046 & $163.0^\circ$ & $-56.997$
\end{tabular}
\end{center}

The angles are means, and all energies are BKS energies. All four structures pass the contact test. In the last, the longest bonded Si--O distance is $1.667$~\AA\ and the shortest unbonded one $3.175$~\AA. The gap of $1.51$~\AA\ means that any contact limit between these values gives the same bond list.

A control run omitted the springs and minimised the BKS energy directly from the same displaced structure, at the same fixed cell and with the same limit of 200 iterations. It kept the bond list and reached the same energy to about $10^{-4}$~eV per SiO$_2$. For this mild network the spring stage brought no measurable benefit. Its use for more strained networks is a reasonable precaution that this example does not establish.

\section{How far to trust the relaxed cell}

Releasing the edge lowers the energy by only $0.032$~eV per SiO$_2$ but raises the volume by 10\%. Small errors in the energy model can therefore move the density appreciably.

The short-range cutoff is one such error. Beyond $r_c$, assume uniformly distributed pairs. There are $N(2N)=2N^2$ Si--O pairs and about $(2N)^2/2=2N^2$ O--O pairs. For $\varphi=-C/r^6$, $r\varphi'=6C/r^6$, and
\begin{equation}
\begin{aligned}
P_{\rm tail}&=-\frac1{3V}\,\frac{2N^2}{V}\sum_C\int_{r_c}^\infty\frac{6C}{r^6}\,4\pi r^2\,dr\\
&=-\frac{16\pi N^2}{3V^2r_c^3}\sum_C C .
\end{aligned}
\end{equation}
With $C=133.5$ and $175.0$~eV\,\AA$^6$ for Si--O and O--O, this is $-2.1$~GPa: the omitted attraction would contract the cell. The force shift also weakens the attraction between pairs inside $r_c$, an effect of similar size that this estimate leaves out. Raising the cutoff to $6.5$~\AA, which also changes the shift inside it, and relaxing for up to 200 further iterations gives $2.195$~g/cm$^3$, 7\% above the earlier density, with a mean bridge angle of $157^\circ$. This value is not converged in the cutoff. If the short-range term is instead switched off smoothly between $5.5$ and $6.5$~\AA\ and the omitted part is added as a uniform-pair tail, the same network relaxes to about $2.56$~g/cm$^3$ and $147^\circ$. The cutoff belongs to the model and should be reported with the result.

The cubic constraint is a separate source of error. At nearly zero mean pressure, the largest principal stress after removal of the mean is $3.0$~GPa in magnitude. With a rough shear modulus $G=30$~GPa for silica glass, linear elasticity suggests a shape strain of $3.0/(2\times30)$, or 5\%. That is too large to ignore and too large for a linear estimate to be precise. Releasing the shape at the $5.5$~\AA\ cutoff gives principal strains of $-2.3$, $-1.2$ and $+3.6$\%, lowers the energy by $0.023$~eV per SiO$_2$ and changes the density only to $2.03$~g/cm$^3$. For this structure the final relaxation should free the cell shape as well as its volume.

Real vitreous silica has a density of roughly $2.2$~g/cm$^3$, Si--O bonds near $1.6$~\AA\ and a mean bridge angle of roughly $150^\circ$. The model's mean bond, $1.615$~\AA, is typical. Its density of $2.05$~g/cm$^3$ is low and its angle of $163^\circ$ is far from typical. Both numbers depend strongly on the cutoff. The $6.5$~\AA\ density lies near the measured one, but only as a point on a trend that passes well beyond it when the full dispersion is included. It does not validate the structure; moreover the network is small and mostly crystalline in origin, and its cell is forced to be cubic.

Temperature matters less for identifying the bonds. For a harmonic Si--O bond with $k=25$~eV/\AA$^2$ and the reduced mass of the pair, $\langle x^2\rangle=(\hbar\omega/2k)\coth(\hbar\omega/2k_BT)$ gives an rms vibration of $0.046$~\AA\ at 300~K, zero-point motion included. This is small beside the $1.51$~\AA\ gap, although it does not describe slower motions of whole tetrahedra.

\section{Choosing the setting}

For a decorated network, a cautious sequence is to start at the volume set by $D$, give every atom its own small random displacement, and relax at fixed cell until the bridges have bent. Then free the volume and, if appreciable anisotropic stress remains, the shape. Compare contacts with the bond list after each change of setting, and inspect like-atom distances before the first. If a network fails, reduce its strain or relax it with its bonds held by springs, then examine it again. When the structure passes to an electronic-structure method, repeat the cell relaxation there: the density found here belongs to the pair potential and its cutoff.
